MARCH C-: COMMENTS ON THE COVERAGE THEOREM

The statement under comment

A memory has n ≥ 2 one-bit cells and n addresses, numbered 0 to n−1. The test March C- consists of six elements:

M0: ⇕(w0)
M1: ⇑(r0, w1)
M2: ⇑(r1, w0)
M3: ⇓(r0, w1)
M4: ⇓(r1, w0)
M5: ⇕(r0)

Theorem. For arbitrary initial contents, the test returns at least one wrong read if the memory contains an unlinked stuck-at, transition or address decoder fault, or an unlinked two-cell inversion, idempotent or state coupling fault. Decoder faults are understood in the sense of comment 4.

The comments below fix the meaning of each term and supply the proof.

Comment 1, on the notation

The symbol w0 means "write 0", and r0 means "read and expect 0"; w1 and r1 are defined likewise. An element in brackets is carried out completely at one address before the next address is taken. The arrow ⇑ means ascending addresses, ⇓ means descending addresses, and ⇕ means that either order may be chosen.

The elements use 1, 2, 2, 2, 2 and 1 operations per address. Their sum is 10, so the test takes 10n operations.

The memory "passes" if each read returns its expected value. The proofs in comments 5, 8 and 9 have the same form: assume that the memory passes, and deduce that the supposed fault is absent. This form saves a separate discussion of faults that show themselves early.

Comment 2, on "unlinked"

A cell fault is called unlinked here if no other fault touches the cells that take part in it, and the decoder and the read path are sound. A decoder fault is called unlinked if all cells and the read path are sound.

This definition permits a projection. For a fault of one cell, the stored value depends on the operations at that cell. For a coupling fault, the two stored values depend on the operations at those two cells. Operations at other addresses can therefore be deleted from the history without changing what the reads of the affected cells return. What remains depends on which of the two addresses is lower, and not on their distance or on n. Two address orders thus represent all pairs.

Comment 3, on stuck-at and transition faults

A cell stuck at 0 returns 0 to the r1 of M2. A cell stuck at 1 returns 1 to the r0 of M1. Both reads are wrong.

A cell with an up-transition fault keeps 0 when 1 is written over 0; its other writes work. Suppose that it passes the r0 of M1. It then holds 0, the following w1 fails, and the r1 of M2 returns 0. This is a wrong read.

A cell with a down-transition fault keeps 1 when 0 is written over 1. Suppose that it passes the r1 of M2. It then holds 1, the following w0 fails, and the r0 of M3 returns 1. This is again a wrong read.

The initial contents do not enter these arguments. A cell that powers up at 1 and refuses the w0 of M0 is caught by the r0 of M1.

Comment 4, on what a decoder fault is

Let S(a) be the set of cells selected by address a. It is assumed not to change during the test. A write to a writes all cells in S(a). A read of a obeys three rules:

(i) If S(a) is empty, the read returns a constant, which may be 0 or 1 but does not depend on the history.
(ii) If the cells in S(a) all hold the same value, the read returns that value.
(iii) If they hold different values, the read may return either value, and its choice may differ from one read to the next.

The decoder is sound if each address selects one cell and no two addresses select the same cell. A permutation of the cells is thus counted as sound: after relabelling the cells, each address has its own cell, and reads and writes act as they should. Any other assignment is a decoder fault. This includes an address without a cell, a cell without an address, an address with several cells, a cell with several addresses, and all combinations of these.

Rule (iii) avoids the assumption that conflicting cells combine as a logical AND or OR. The proof must then work against the least helpful outcome of each conflicting read.

Comment 5, on the proof for decoder faults

Assume that the memory passes.

Step 1: no S(a) is empty. Address a is read with expected value 0 in M1 and with expected value 1 in M2. By rule (i), an empty S(a) would give the same answer twice, and one answer would be wrong.

Step 2: a count in ascending order. Let U(k) be the union of S(0), …, S(k−1), with U(0) empty. After M0, each cell in U(n) holds 0, since each write that reached it wrote 0. When M1 comes to read address k, the cells in U(k) hold 1 and the other cells in U(n) still hold 0.

If S(k) were contained in U(k), all its cells would hold 1. By rule (ii) the r0 would return 1, a wrong read. Hence S(k) contains at least one cell outside U(k), and

|U(k+1)| ≥ |U(k)| + 1.

Repeated n times, this gives |U(n)| ≥ n. There are n cells, so |U(n)| = n, and none of the n steps can have added more than one cell. Therefore |U(k)| = k for each k.

Step 3: the same count in descending order. Let V(k) be the union of S(k), …, S(n−1). After M2 each reached cell holds 0, because M2 ends by writing 0 through each address. M3 repeats the procedure of M1 from the upper end. The argument of step 2 gives |V(k)| = n − k.

Step 4: the two counts together. The union of U(k) and V(k) is U(n), which has n cells. Their sizes add up to k + (n − k) = n. They therefore have no cell in common.

Take two addresses a < b and set k = b. Then S(a) lies in U(b) and S(b) lies in V(b), so S(a) and S(b) are disjoint. There are now n non-empty, pairwise disjoint sets in a collection of n cells. Each must contain one cell, and the decoder is sound. Thus a faulty decoder cannot pass. ∎

Comment 6, on the constant in rule (i)

The constant cannot be replaced by an arbitrary history-dependent value. Let n ≥ 3, let an address a with 0 < a < n−1 select no cell, and let all other addresses select their own cells. Suppose that a read of a repeats the result of the preceding read, as a latch in the read path would do.

In each of M1 to M5, the preceding read took place at a neighbouring address in the same element. It had the same expected value and was correct. The repeated value is therefore correct too, and the memory passes. An empty address with a latched read lies outside the theorem, which is why rule (i) belongs to its premises.

Comment 7, on the language for inversion and idempotent coupling

Let i be the aggressor and j the victim. The aggressor itself stores correctly, and the victim accepts its own writes. The fault consists in what a transition of i does to the value v stored in j:

an up-transition 0 → 1 of i replaces v by U(v);
a down-transition 1 → 0 of i replaces v by D(v).

Each of U and D is a map from {0, 1} to {0, 1}. A sound pair has U(v) = v and D(v) = v. The named faults are these:

inversion coupling: U or D exchanges 0 and 1;
idempotent coupling: U or D sends both values to 0, or both to 1.

There are 2 inversion faults and 4 idempotent faults for each ordered pair (i, j). It suffices to prove the following.

Claim. If the pair passes, then U(0) = 0, U(1) = 1, D(0) = 0 and D(1) = 1.

The aggressor makes an up-transition in M1 and in M3, and a down-transition in M2 and in M4. In M0 it makes a down-transition if it started at 1, and otherwise none.

Comment 8, on the aggressor below the victim, i < j

Ascending elements reach i first, and descending elements reach j first. The victim therefore experiences these events in order:

M1: U, r0, w1
M2: D, r1, w0
M3: r0, w1, U
M4: r1, w0, D
M5: r0

Now read off the consequences of a pass.

The w1 of M1 is followed by D and then by the r1 of M2. Hence D(1) = 1.

The w1 of M3 is followed by U and then by the r1 of M4. Hence U(1) = 1.

The w0 of M4 is followed by D and then by the r0 of M5. Hence D(0) = 0.

For the fourth value, consider the state after M0. The victim was written to 0. If the aggressor made its down-transition afterwards, D(0) = 0 left the victim at 0. So the victim enters M1 at 0, undergoes U, and is read as 0. Hence U(0) = 0.

The claim holds for i < j. The order of these deductions matters: the state after M0 is secured by a value of D that is established at the end of the test.

Comment 9, on the aggressor above the victim, i > j

Ascending elements now reach j first, and the events at the victim are:

M1: r0, w1, U
M2: r1, w0, D
M3: U, r0, w1
M4: D, r1, w0
M5: r0

The w1 of M1, followed by U and the r1 of M2, gives U(1) = 1.

The w1 of M3, followed by D and the r1 of M4, gives D(1) = 1.

Between the w0 of M2 and the r0 of M3 there are two events, D and then U, without a read between them. A pass gives the combined condition U(D(0)) = 0. It might seem that two errors could cancel here. But if D(0) were 1, the condition would read U(1) = 0, which contradicts U(1) = 1. Hence D(0) = 0, and the condition becomes U(0) = 0.

The claim holds for i > j as well. With comment 8, all unlinked inversion and idempotent coupling faults are detected. The proof admits faulty U and D at the same time, so it also covers two such faults with a common aggressor and a common victim. ∎

Comment 10, on a count that checks both orders

Write u0, u1, d0 and d1 for U(0), U(1), D(0) and D(1), each equal to 0 or 1. Let M0 run in ascending order. The pair has four possible initial contents. The number of them for which it passes is a product of the conditions just found.

For i < j, the victim is written after the aggressor in M0 and enters M1 at 0. The number of passing starts is

4 (1 − u0) u1 (1 − d0) d1.

For i > j, the aggressor is written last in M0. The two starts with i = 0 pass the first read of j, and the two starts with i = 1 do so if d0 = 0. This gives the factor 2 + 2(1 − d0) = 2(2 − d0). The condition U(D(0)) = 0 contributes (1 − d0)(1 − u0) + d0(1 − u1). The number of passing starts is

2(2 − d0) d1 u1 [(1 − d0)(1 − u0) + d0(1 − u1)].

Both expressions equal 4 for u0 = d0 = 0 and u1 = d1 = 1, and vanish for every other choice of the four bits. In the second expression, d0 = 1 leaves the factor u1(1 − u1), which is 0 for either value of u1.

Comment 11, on state coupling

The state coupling fault ⟨s; v⟩ holds the victim at v while the aggressor is in state s. A read of the victim then returns v, whatever was last written to it. The aggressor stores correctly. To catch the fault, it suffices that the test reads the victim with expected value 1 − v while the aggressor is in state s.

The following list gives the pair (state of i, expected value of j) at the reads of the victim:

Element | i < j | i > j
M1 | (1, 0) | (0, 0)
M2 | (0, 1) | (1, 1)
M3 | (0, 0) | (1, 0)
M4 | (1, 1) | (0, 1)

For example, with i < j, M1 has already written 1 to i when it reads j. With i > j, it has not yet done so. The other entries follow in the same way from the order of the addresses.

Each column contains all four pairs. For any s and v, the pair (s, 1 − v) occurs, and the corresponding read is wrong. All 4 state coupling faults of each ordered pair are detected. Together with comments 3, 5, 8 and 9, this completes the proof of the theorem. ∎

Comment 12, on the last element

M5 cannot be omitted. Take i < j, let M0 run in ascending order, and let a down-transition of i force j to 1, while up-transitions do no harm. Then D(0) = D(1) = 1.

In M0 the victim is written after the aggressor and is left at 0. In M2 the victim holds 1 when D acts, so nothing changes. In M4 the victim is read and written to 0, and then D changes it to 1. No read of j follows within M4. M0 to M4 therefore contain no wrong read, for any initial contents, and the r0 of M5 is the first to return a wrong value.

Comment 13, on why links are excluded

Take three cells with addresses i < k < j. An up-transition of i forces j to 1, and an up-transition of k forces j to 0. By comment 8, each fault is detected when it is alone.

Together they pass. In M1, i sends j to 1, k sends it back to 0, and the r0 of j is correct. In M3, j is read and written to 1, k sends it to 0, and i sends it back to 1. The r1 of M4 is correct. M0, M2 and M4 contain no up-transitions that end at the aggressors, so neither fault acts there. The two faults mask each other in both directions, and the word "unlinked" cannot be removed from the theorem.

Comment 14, on a dual-port SRAM tested one port at a time

Let each cell be reachable through two ports, A and B. Each port has its own decoder. The idle port selects no cell. March C- is run through port A and then through port B, which takes 20n operations.

A cell fault that acts in the same way through either port is detected in the first run, by the theorem. A fault in the decoder of port B has no effect on the first run, because that run does not use this decoder. The second run starts from some stored contents, and the theorem allows arbitrary initial contents. It therefore detects the fault. By the same reasoning, the second run cannot stand in for the first where the decoder of port A is concerned.

A fault that acts when both ports access the array simultaneously is not excited in either run, since one port is idle throughout. It lies outside the conclusion.

Comment 15, a numerical illustration

Consider a model dual-port SRAM with n = 65536 one-bit cells, one cell per address, and a given cycle time of 5 ns per operation. M0 and M5 run in ascending order.

Test time. One run takes 10n cycles, or 3.28 ms. Both runs take 20n cycles, or 6.55 ms.

Number of cell faults. Each cell has 2 stuck-at and 2 transition faults. Each of the n(n − 1) ordered pairs has 2 + 4 + 4 = 10 coupling faults. The total is

4n + 10n(n − 1) = 4.29 × 10¹⁰.

Divided by the 10n operations of one run, this is n − 3/5 = 65535.4 faults per operation. Each of them, taken alone, is detected in the first run.

A late detection through port A. Let a down-transition of cell 1200 force cell 40000 to 1. The aggressor has the lower address, so comment 12 applies: the first wrong read is that of address j = 40000 in M5. M0 to M4 take 9n operations, and the read in question is number j + 1 of M5. It ends after

(9n + j + 1) cycles = 3.15 ms.

A fault that requires port B. In a second example, all cells are sound, but the decoder of port B sends both address 300 and address 50000 to cell 300. The run through port A passes. In the run through port B, M1 writes 1 at the lower address and later expects 0 at the higher address b = 50000. It reads the 1 just written. Before this read there are 10n operations of the first run, n operations of M0 and 2b operations of M1. The first wrong read ends after

(11n + 2b + 1) cycles = 4.10 ms,

counted from the start of the run through port A.